Dear Clara,

On the fcc lattice, a nearest-neighbour pair of small polarons can move by single hops, and its mass is then six times the mass of one polaron. Such a pair is called a crab bipolaron: one partner rests while the other steps to a site that still neighbours the first. Below I derive the mass for a general lattice, apply the result to the staggered ladder, the triangular lattice and the fcc lattice, and then put numbers into a model of an alkali fulleride.

\section*{1. Premises}

Each site $i$ carries one orbital and one dispersionless vibrational mode of frequency $\omega$. The Hamiltonian is
\begin{equation}
H=-t\sum_{\langle ij\rangle\sigma}\left(c^\dagger_{i\sigma}c_{j\sigma}+\mathrm{h.c.}\right)+U\sum_i n_{i\uparrow}n_{i\downarrow}+\sum_{i<j}V_{ij}n_in_j+\hbar\omega\sum_m b^\dagger_m b_m-\hbar\omega\sum_{m,i}g_{mi}\,n_i\left(b^\dagger_m+b_m\right).
\label{eq:H}
\end{equation}
Here $t>0$, and $\langle ij\rangle$ counts each pair of sites joined by a hop once. All hops have length $a$. The coupling $g_{mi}$ is real, dimensionless and a function of the distance between $m$ and $i$ alone. The constant zero-point energy is dropped. I consider two electrons in a spin singlet.

Three quantities describe the coupling. The overlap of the distortions around sites $i$ and $j$ is
\begin{equation}
\Lambda_{ij}=\sum_m g_{mi}\,g_{mj}.
\label{eq:Lambda}
\end{equation}
I write $\Lambda_0$ for $i=j$ and $\Lambda_1$ for two sites joined by a hop. The polaron energy $E_p$ and the number $\gamma$ are
\begin{equation}
E_p=\hbar\omega\Lambda_0,\qquad \gamma=1-\frac{\Lambda_1}{\Lambda_0}.
\label{eq:gamma}
\end{equation}
If an electron couples to the mode of its own site alone, then $\Lambda_1=0$ and $\gamma=1$. If the coupling has one sign and reaches far enough for the two distortions to overlap, then $\Lambda_1>0$ and $\gamma<1$.

\section*{2. From electrons to polarons}

The linear coupling is removed by shifting every oscillator to its new equilibrium. Let
\begin{equation}
S=\sum_m G_m\left(b^\dagger_m-b_m\right),\qquad G_m=\sum_i g_{mi}n_i,\qquad \tilde H=e^{-S}He^{S}.
\end{equation}
Since $[b_m,S]=G_m$ commutes with $S$, the transformation gives $e^{-S}b_me^{S}=b_m+G_m$. The last two terms of Eq.~(\ref{eq:H}) become, for each mode,
\begin{equation}
\hbar\omega\left[b^\dagger_mb_m+G_m(b^\dagger_m+b_m)+G_m^2\right]-\hbar\omega\left[G_m(b^\dagger_m+b_m)+2G_m^2\right]=\hbar\omega\left[b^\dagger_mb_m-G_m^2\right].
\end{equation}
The terms linear in the oscillators have cancelled. To read the remainder, insert $G_m$, sum over $m$, and use $n_i^2=n_i+2n_{i\uparrow}n_{i\downarrow}$:
\begin{equation}
-\hbar\omega\sum_mG_m^2=-E_p\sum_in_i-2E_p\sum_in_{i\uparrow}n_{i\downarrow}-2\hbar\omega\sum_{i<j}\Lambda_{ij}n_in_j.
\end{equation}
Each electron gains $E_p$. Relative to two distant polarons, a pair on sites $i\neq j$ therefore has the energy
\begin{equation}
W_{ij}=V_{ij}-2\hbar\omega\Lambda_{ij},
\label{eq:W}
\end{equation}
where $V_{ij}$ is taken to vanish at large distance, and a pair on one site has the energy $U-2E_p$. Where the two sites are joined by a hop, Eq.~(\ref{eq:gamma}) turns the attraction into $2\hbar\omega\Lambda_1=2E_p(1-\gamma)$. The overlap that makes $\gamma<1$ thus also gives neighbours an attraction.

The hopping operator acquires a phonon factor. With $A_i=\sum_mg_{mi}(b^\dagger_m-b_m)$ we have $S=\sum_iA_in_i$, and the $A_i$ commute with one another. Hence $e^{-S}c_{i\sigma}e^{S}=c_{i\sigma}e^{A_i}$ and
\begin{equation}
e^{-S}c^\dagger_{k\sigma}c_{j\sigma}e^{S}=c^\dagger_{k\sigma}c_{j\sigma}\,e^{A_j-A_k}.
\label{eq:hop}
\end{equation}
The exponent contains the two ends of the hop and no other occupied site. A resting partner therefore leaves the phonon factor unchanged.

Now take the expectation value in the phonon vacuum. For one mode, $e^{\alpha(b^\dagger-b)}=e^{-\alpha^2/2}e^{\alpha b^\dagger}e^{-\alpha b}$, whose vacuum expectation value is $e^{-\alpha^2/2}$. Here $\alpha_m=g_{mj}-g_{mk}$, so that
\begin{equation}
\frac12\sum_m\left(g_{mj}-g_{mk}\right)^2=\Lambda_0-\Lambda_1=\gamma\Lambda_0=\frac{\gamma E_p}{\hbar\omega}.
\end{equation}
The polaron hopping amplitude is
\begin{equation}
t^*=t\,\exp\left(-\frac{\gamma E_p}{\hbar\omega}\right).
\label{eq:tstar}
\end{equation}

\section*{3. The pair moves in first order}

Call the site pairs with the lowest energy $W_{ij}$ \emph{bonds}. I take all bonds to be equivalent by symmetry, and every other arrangement of the two electrons, on one site or further apart, to lie higher. States with excited phonons lie higher by at least $\hbar\omega$. The bond states without phonons then form a degenerate ground manifold at $t=0$, and the hopping is treated to first order in $t$. Degenerate perturbation theory requires the matrix elements of the hopping between bond states.

The singlet on bond $\{i,j\}$ is
\begin{equation}
|ij\rangle=\frac{1}{\sqrt2}\left(c^\dagger_{i\uparrow}c^\dagger_{j\downarrow}+c^\dagger_{j\uparrow}c^\dagger_{i\downarrow}\right)|0\rangle .
\end{equation}
Let an electron hop from $j$ to $k$, where $\{i,k\}$ is again a bond. The spin-down hop acts on the first term and gives $c^\dagger_{i\uparrow}c^\dagger_{k\downarrow}$. The spin-up hop acts on the second and gives $c^\dagger_{k\uparrow}c^\dagger_{i\downarrow}$. Together they form $|ik\rangle$, so
\begin{equation}
\langle ik|\tilde H|ij\rangle=-t^* .
\label{eq:amp}
\end{equation}
The pair has moved in first order, with the amplitude of a single polaron. A pair on one site has no such move: one hop separates it, so its first-order band is flat. The same holds for a neighbour pair on a lattice where no site $k$ completes the step. This first-order motion is what makes the crab bipolaron superlight: its mass carries the polaron exponent once.

\section*{4. The mass on a general lattice}

The problem is now one particle hopping on a network whose nodes are the bonds. When an electron moves from $j$ to $k$, the centre of the bond moves by half the hop,
\begin{equation}
\delta=\frac{\mathbf r_k-\mathbf r_j}{2},\qquad |\delta|=\frac a2 .
\end{equation}
Let each bond have $z_b$ moves to other bonds, and let there be $N_b$ bond types per unit cell. Bloch states built with the phase $e^{i\mathbf K\cdot\mathbf R}$ at the bond centre $\mathbf R$ turn a move into the factor $e^{-i\mathbf K\cdot\delta}$. The lattices considered here are symmetric under inversion through a bond centre. Inversion maps the move $\delta$ onto a move $-\delta$ of the other partner, which ends on a bond of the same type. The phases therefore combine into cosines:
\begin{equation}
h_{\beta\alpha}(\mathbf K)=-t^*\sum_{\delta:\,\alpha\to\beta}\cos(\mathbf K\cdot\delta).
\label{eq:h}
\end{equation}
Energies are counted from that of a resting bond pair.

At $\mathbf K=0$ every row of $h$ sums to $-z_bt^*$. The uniform vector $u=(1,\dots,1)/\sqrt{N_b}$ is thus an eigenvector with energy $-z_bt^*$. No eigenvalue at any $\mathbf K$ can be lower, because the magnitude of an eigenvalue cannot exceed the largest row sum of absolute values. The matrix $-h(0)$ has no negative elements, and in our lattices each bond type can be reached from every other, so by the Perron--Frobenius theorem this lowest level is not degenerate.

For small $\mathbf K$ the change $h(\mathbf K)-h(0)$ is of order $K^2$. Its expectation value in $u$ gives the $K^2$ term of the energy, while the admixture of other eigenvectors enters at order $K^4$. Hence
\begin{equation}
E(\mathbf K)=-z_bt^*+\frac{t^*}{2N_b}\sum_{\alpha}\sum_{\delta}(\mathbf K\cdot\delta)^2+O(K^4).
\end{equation}
If the moves of all bond types together are isotropic to second order in $D$ dimensions, the average of $(\mathbf K\cdot\delta)^2$ is $K^2a^2/(4D)$, and
\begin{equation}
\frac{\hbar^2}{2m^{**}}=\frac{z_b\,t^*a^2}{8D}.
\label{eq:mb}
\end{equation}
A single polaron with $z$ hop vectors $\mathbf a_\nu$ has the band $-t^*\sum_\nu\cos(\mathbf k\cdot\mathbf a_\nu)$. The same expansion gives
\begin{equation}
\frac{\hbar^2}{2m^{*}}=\frac{z\,t^*a^2}{2D}.
\label{eq:mp}
\end{equation}
Dividing the two relations yields the central result,
\begin{equation}
\frac{m^{**}}{m^*}=\frac{4z}{z_b}.
\label{eq:ratio}
\end{equation}
The factor 4 comes from the halved step of the centre, and $z/z_b$ compares the numbers of available moves. The coupling strength has dropped out of the ratio, since both masses contain the same $t^*$.

\section*{5. Three lattices}

\textbf{Staggered ladder.} Two legs of spacing $a$ are shifted by $a/2$ against each other. Electrons hop along the legs, and the lowest pair energy belongs to the zigzag rungs. From a rung, one electron can step forward or the other backward, and each step leads to the adjacent rung. The rung centres form a chain of spacing $a/2$, so
\begin{equation}
E(K)=-2t^*\cos\frac{Ka}{2}.
\end{equation}
With $z=z_b=2$, Eq.~(\ref{eq:ratio}) gives $m^{**}=4m^*$, where $m^*=\hbar^2/(2t^*a^2)$.

\textbf{Triangular lattice.} Bonds join nearest neighbours. The ends of a bond share two neighbours, and either electron can step to either of them, so $z_b=4$. The bond centres form a kagome net. Let $\mathbf a_1,\mathbf a_2,\mathbf a_3$ be the three bond vectors at mutual angles of $2\pi/3$, so that they sum to zero, and let $C_\nu=\cos(\mathbf K\cdot\mathbf a_\nu/2)$. A move between types 1 and 2 shifts the centre by $\pm\mathbf a_3/2$, and cyclically, which gives
\begin{equation}
h(\mathbf K)=-2t^*\left(\begin{array}{ccc}0&C_3&C_2\\C_3&0&C_1\\C_2&C_1&0\end{array}\right).
\end{equation}
With $z=6$ the ratio is $m^{**}=6m^*$, where $m^*=\hbar^2/(3t^*a^2)$.

\textbf{Fcc lattice.} In units of $a/\sqrt2$, take a bond from $(0,0,0)$ to $(1,1,0)$. The sites that neighbour both ends are $(1,0,1)$, $(1,0,-1)$, $(0,1,1)$ and $(0,1,-1)$. Either electron can step to any of the four, so $z_b=8$. There are six bond types, one for each nearest-neighbour axis. Each type is linked by two moves to each of the four axes at $\pi/3$ to its own, and by none to the perpendicular one. At $\mathbf K=0$ the six levels are $-8t^*$ once, $0$ three times and $4t^*$ twice, so the ground level is single.

The moves of one bond type are not isotropic, but those of all six together are. They comprise 48 displacements, in which each of the twelve vectors $\mathbf a_\nu/2$ occurs four times, and cubic symmetry gives $\sum_\nu(\mathbf K\cdot\mathbf a_\nu)^2=4a^2K^2$. Equations~(\ref{eq:mb}) and~(\ref{eq:mp}) with $D=3$ and $z=12$ then read
\begin{equation}
m^*=\frac{\hbar^2}{4t^*a^2},\qquad m^{**}=\frac{3\hbar^2}{2t^*a^2}=6m^* .
\label{eq:fcc}
\end{equation}
The fcc lattice has twice the hops of the triangular lattice and twice the pair moves, so the ratio is the same.

\section*{6. Numbers for a model fulleride}

Let the sites of Eq.~(\ref{eq:H}) be the molecules of an fcc alkali fulleride, reduced to one orbital and one mode each. All parameters in this section are assumed values of this model:
\begin{itemize}
\item nearest-neighbour distance $a=$ 1.0 nm and bare hopping $t=$ 10 meV;
\item phonon energy $\hbar\omega=$ 100 meV and polaron energy $E_p=$ 300 meV;
\item on-site repulsion $U=$ 1.0 eV, nearest-neighbour repulsion $V_1=$ 50 meV, and no repulsion beyond;
\item coupling $g_0$ to the electron's own site, $\kappa g_0$ with $\kappa=$ 0.3 to its twelve neighbours, and zero beyond.
\end{itemize}

First, $\gamma$. The sum $\Lambda_0$ contains the site itself and twelve neighbours. The sum $\Lambda_1$ contains the two sites of the bond, each contributing $\kappa g_0^2$, and their four common neighbours, each contributing $\kappa^2g_0^2$. Therefore
\begin{equation}
\gamma=1-\frac{2\kappa+4\kappa^2}{1+12\kappa^2},
\end{equation}
which gives $\gamma=$ 0.538. Equation~(\ref{eq:tstar}) then yields $t^*=$ 1.99 meV.

Second, the premises on the energies. By Eq.~(\ref{eq:W}) a nearest-neighbour pair has $W_1=V_1-2E_p(1-\gamma)=$ −227 meV. Second neighbours share four sites, which gives $W_2=-8E_p\kappa^2/(1+12\kappa^2)=$ −104 meV. Third and fourth neighbours share two sites and one, so their attraction is weaker, and it vanishes beyond. A pair on one site lies at $U-2E_p=$ 400 meV. The nearest-neighbour pair is thus the lowest, by $W_2-W_1=$ 123 meV. This separation exceeds $8t^*=$ 15.9 meV, and the bare hopping is smaller than $\hbar\omega$.

Third, the binding. To first order, the pair band starts at $W_1-8t^*$ and two free polarons start at $-24t^*$. The difference, $-W_1-16t^*=$ 195 meV, is positive, so the pair is bound.

Finally, the masses from Eq.~(\ref{eq:fcc}), in units of the free-electron mass $m_e$:
\begin{equation}
m^*=9.58\;m_e,\qquad m^{**}=57.5\;m_e .
\end{equation}

The reach of the coupling enters through $\gamma$. With the same $E_p$ but purely local coupling, $\gamma=1$, and the single polaron would be heavier by the factor $\exp[(1-\gamma)E_p/\hbar\omega]=$ 3.99, with $\gamma$ the value found above. The neighbour attraction $2E_p(1-\gamma)$ would vanish as well. In this model, spreading the coupling to neighbouring molecules at fixed $E_p$ thus both gives the pair its attraction and makes the single polaron lighter.

Yours,\\
Henrik